# Becquerel's Formula for Atomic Faraday Rotation, Evaluated for Hydrogen: a program that tests the result

```python
"""Electric-dipole Faraday rotation of atoms with an L = 0 ground state.

Electron spin is left out. In a real gas of atomic hydrogen the thermally
polarized spins add a rotation of their own, through the magnetic field of
the light.

Result under test (Becquerel): rotation angle = V * B * path, with
    V = (e/2mc) * omega * dn/domega = -(e/2mc) * lambda * dn/dlambda,
positive when the polarization turns counterclockwise about B.
For a dilute gas of density N, with w = photon energy in hartree,
    V = 2 pi N a0^3 (e/mc) [S(-4) w^2 + 2 S(-6) w^4 + 3 S(-8) w^6 + ...],
where S(-k) = sum of f_n / w_n^k over transitions (atomic units).
For hydrogen S(-4) = 319/12.
Atomic units are used inside the atomic calculations; B = 1 a.u. means
hbar/(e a0^2), and the Larmor frequency is then B/2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, roots_laguerre
from pyscf import gto

a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
e, m, c, hbar = const.e, const.m_e, const.c, const.hbar
c_au = 1 / const.fine_structure
field_unit = hbar / (e * a0**2)          # tesla per atomic unit

density = 1e25                           # atoms per m^3, chosen
wavelength = 600e-9                      # m, chosen
density_au = density * a0**3


def photon_energy(lam):
    """Photon energy in hartree for a vacuum wavelength in metres."""
    return 2 * np.pi * hbar * c / lam / hartree


def spectrum(hamiltonian, x, y):
    """Excitation energies and transition elements <n|x|0>, <n|y|0>."""
    energy, states = eigh(hamiltonian)
    ground = states[:, 0]
    tx = states.conj().T @ (x @ ground)
    ty = states.conj().T @ (y @ ground)
    return (energy - energy[0])[1:], np.array([tx[1:], ty[1:]]), energy[0]


def polarizability(spec, w):
    """2x2 Cartesian tensor for a field varying as exp(-i w t)."""
    gap, t, _ = spec
    resonant = (t.conj() / (gap - w)) @ t.T
    antiresonant = ((t.conj() / (gap + w)) @ t.T).T
    return resonant + antiresonant


# ---- Hydrogen in a magnetic field: Laguerre radial functions times
# ---- real angular functions with l = 0, 2 (m = 0) and l = 1, 3 (|m| = 1).
n_radial, decay = 14, 0.9
node, weight = roots_laguerre(28)
radius = node / (2 * decay)
radial = np.array([eval_genlaguerre(k, 2, node) for k in range(n_radial)])
slope = np.array([
    -decay * eval_genlaguerre(k, 2, node)
    - (2 * decay * eval_genlaguerre(k - 1, 3, node) if k > 0 else 0)
    for k in range(n_radial)])
volume = weight * radius**2 / (2 * decay)
norm = np.sqrt((radial**2) @ volume)
radial, slope = radial / norm[:, None], slope / norm[:, None]


def radial_matrix(function):
    return (radial * volume * function) @ radial.T


cos_node, cos_weight = np.polynomial.legendre.leggauss(10)
phi_node = 2 * np.pi * np.arange(12) / 12
ct, phi = [g.ravel() for g in np.meshgrid(cos_node, phi_node, indexing="ij")]
solid = np.repeat(cos_weight, 12) * 2 * np.pi / 12
st, one = np.sqrt(1 - ct**2), np.ones_like(ct)
third = st * (5 * ct**2 - 1)
angular = np.array([one, 3 * ct**2 - 1, st * np.cos(phi), third * np.cos(phi),
                    st * np.sin(phi), third * np.sin(phi)])
d_phi = np.array([0 * one, 0 * one, -st * np.sin(phi), -third * np.sin(phi),
                  st * np.cos(phi), third * np.cos(phi)])
norm = np.sqrt((angular**2) @ solid)
angular, d_phi = angular / norm[:, None], d_phi / norm[:, None]
ell = np.array([0, 2, 1, 3, 1, 3])


def angular_matrix(function):
    return (angular * solid * function) @ angular.T


kinetic = 0.5 * (slope * volume) @ slope.T
h_zero = (np.kron(np.eye(6), kinetic - radial_matrix(1 / radius))
          + np.kron(np.diag(ell * (ell + 1) / 2), radial_matrix(radius**-2)))
l_z = np.kron(-1j * (angular * solid) @ d_phi.T, np.eye(n_radial))
r_squared_perp = np.kron(angular_matrix(st**2), radial_matrix(radius**2))
x_h = np.kron(angular_matrix(st * np.cos(phi)), radial_matrix(radius))
y_h = np.kron(angular_matrix(st * np.sin(phi)), radial_matrix(radius))


def hydrogen(b):
    return spectrum(h_zero + b / 2 * l_z + b**2 / 8 * r_squared_perp, x_h, y_h)


free_atom = hydrogen(0.0)
assert abs(free_atom[2] + 0.5) < 1e-9


def alpha_free(w):
    return polarizability(free_atom, w)[0, 0].real


# ---- Rotation found by propagating an x-polarized wave through the gas.
w = photon_energy(wavelength)


def propagated_verdet(b, path=1e10):
    eps = np.eye(2) + 4 * np.pi * density_au * polarizability(hydrogen(b), w)
    value, mode = eigh(eps)
    phase = np.exp(1j * w * path / c_au * (np.sqrt(value) - 1))
    field = mode @ (phase * mode.conj().T[:, 0])
    ratio = field[1] / field[0]
    assert abs(ratio.imag) < 1e-6        # the light stays linearly polarized
    return np.arctan(ratio.real) / (b * path)


def index_au(freq):
    return np.sqrt(1 + 4 * np.pi * density_au * alpha_free(freq))


step = 1e-4
becquerel_au = (w / (2 * c_au)
                * (index_au(w + step) - index_au(w - step)) / (2 * step))
b_large, b_small = 0.004, 0.002
v_large, v_small = propagated_verdet(b_large), propagated_verdet(b_small)
v_limit = (4 * v_small - v_large) / 3
dev_large, dev_small = v_large / becquerel_au - 1, v_small / becquerel_au - 1
assert abs(v_limit / becquerel_au - 1) < 1e-5
assert abs(dev_large / dev_small - 4) < 0.1     # deviation grows as B^2

# ---- Closed shell: two-electron CI of the free helium atom, s and p basis.
s_exp, p_exp = [30.0, 6.0, 1.5, 0.4, 0.12], [2.0, 0.6, 0.2]
shells = [[0, [z, 1.0]] for z in s_exp] + [[1, [z, 1.0]] for z in p_exp]
mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
overlap = mol.intor("int1e_ovlp")
val, vec = eigh(overlap)
ortho = vec / np.sqrt(val)
n_orb = len(val)
ns = len(s_exp)
lz_ao = np.zeros((n_orb, n_orb), complex)
lz_ao[ns:, ns:] = np.kron(overlap[ns::3, ns::3],
                          np.array([[0, -1j, 0], [1j, 0, 0], [0, 0, 0]]))
repulsion = np.einsum("pqrs,pi,qj,rk,sl->ijkl",
                      mol.intor("int2e").reshape([n_orb] * 4),
                      ortho, ortho, ortho, ortho, optimize=True)
repulsion = repulsion.transpose(0, 2, 1, 3).reshape(n_orb**2, n_orb**2)


def both_electrons(matrix_ao):
    single = ortho.T @ matrix_ao @ ortho
    return np.kron(single, np.eye(n_orb)) + np.kron(np.eye(n_orb), single)


h_he = both_electrons(mol.intor("int1e_kin") + mol.intor("int1e_nuc")) + repulsion
lz_he = both_electrons(lz_ao)
x_he, y_he = [both_electrons(d) for d in mol.intor("int1e_r")[:2]]
b_he, w_he = 0.02, 0.1
he_free = spectrum(h_he, x_he, y_he)
he_tensor = polarizability(spectrum(h_he + b_he / 2 * lz_he, x_he, y_he), w_he)
he_circular, he_shifted = [], []
for sign in (1, -1):
    unit = np.array([1, sign * 1j]) / np.sqrt(2)
    he_circular.append((unit.conj() @ he_tensor @ unit).real)
    he_shifted.append(polarizability(he_free, w_he - sign * b_he / 2)[0, 0].real)
assert np.allclose(he_circular, he_shifted, rtol=1e-8)
assert abs(he_circular[0] - he_circular[1]) > 1e-4   # the shift is visible

# ---- Exact hydrogen sums from repeated inversion of (H0 - E0).
r = sp.symbols("r", positive=True)


def invert(source):
    """Polynomial q with (H0 - E0) q cos(theta) e^-r = source cos(theta) e^-r."""
    degree = sp.degree(source, r) + 1
    coeff = sp.symbols("a1:%d" % (degree + 1))
    trial = sum(a * r**(k + 1) for k, a in enumerate(coeff))
    wave = trial * sp.exp(-r)
    action = (-(sp.diff(wave, r, 2) + 2 * sp.diff(wave, r) / r
                - 2 * wave / r**2) / 2 - wave / r + wave / 2)
    equation = sp.expand(sp.expand(action * sp.exp(r)) * r**2 - source * r**2)
    solution = sp.solve(sp.Poly(equation, r).coeffs(), coeff, dict=True)[0]
    return sp.expand(trial.subs(solution))


chain = [r]
for _ in range(5):
    chain.append(invert(chain[-1]))
moment = {}
for j in range(1, 6):
    product = sp.Poly(sp.expand(chain[j - 1] * chain[j] * r**2), r)
    moment[2 * j] = sp.Rational(8, 3) * sum(
        a * sp.factorial(k) / sp.Integer(2)**(k + 1)
        for (k,), a in product.terms())
assert moment[4] == sp.Rational(319, 12)
gap, transition, _ = free_atom
strength = 2 * gap * abs(transition[0])**2
assert abs(strength.sum() - 1) < 1e-6
for k in moment:
    assert abs(np.sum(strength / gap**k) / float(moment[k]) - 1) < 1e-6
s2, s4, s6, s8, s10 = [float(moment[k]) for k in (2, 4, 6, 8, 10)]
is_2p = abs(gap - 0.375) < 1e-6
f_2p = strength[is_2p].sum()
assert f_2p > 0.1
share_2p = f_2p / 0.375**4 / s4


# ---- SI evaluation: wavelength form against the sum-rule series.
def index_minus_one(lam):
    return 2 * np.pi * density_au * alpha_free(photon_energy(lam))


def verdet_full(lam):
    d = 1e-4 * lam
    derivative = (index_minus_one(lam + d) - index_minus_one(lam - d)) / (2 * d)
    return -e / (2 * m * c) * lam * derivative


def verdet_leading(lam):
    return (2 * np.pi * density_au * e / (m * c)
            * s4 * photon_energy(lam)**2)


table = []
for lam in (400e-9, 600e-9, 1200e-9, 2400e-9):
    u = photon_energy(lam)
    full, leading = verdet_full(lam), verdet_leading(lam)
    series = 1 + 2 * s6 / s4 * u**2 + 3 * s8 / s4 * u**4
    assert abs(full / leading - series) < 8 * s10 / s4 * u**6 + 1e-6
    table.append((lam, full, leading))

v_full, v_lead = verdet_full(wavelength), verdet_leading(wavelength)
v_propagated = v_limit * e * a0 / hbar
assert abs(v_propagated / v_full - 1) < 1e-4    # dilute-gas root expansion

# ---- Example: 1 T over 1 m from the two shifted indices.
field, path = 1.0, 1.0
larmor = e * field / (2 * m)
larmor_au = larmor * hbar / hartree
split = 2 * np.pi * density_au * (alpha_free(w + larmor_au)
                                  - alpha_free(w - larmor_au))
angle = np.pi * path / wavelength * split
assert abs(angle / (v_full * field * path) - 1) < 1e-6
to_arcmin = 180 * 60 / np.pi * 1e-4 * 1e-2

print("HYDROGEN SUMS (atomic units)")
print("q1(r) =", chain[1])
print("q2(r) =", chain[2])
for k in (2, 4, 6, 8):
    print(f"S(-{k}) = {moment[k]} = {float(moment[k]):.6f}")
print(f"1s-2p oscillator strength = {f_2p:.5f}")
print(f"2p share of S(-4) = {100 * share_2p:.2f} %")
print("EXAMPLE: ATOMIC HYDROGEN GAS, SPIN LEFT OUT")
print(f"number density = {density:.3e} m^-3")
print(f"wavelength = {wavelength * 1e9:.1f} nm")
print(f"photon energy w = {w:.6f} hartree")
print(f"N a0^3 = {density_au:.6e}")
print(f"e/(mc) = {e / (m * c):.4f} rad/(T m)")
print(f"polarizability at w = {alpha_free(w):.5f} a.u.")
print(f"n - 1 = {index_minus_one(wavelength):.5e}")
print(f"field = {field:.1f} T, path = {path:.1f} m")
print(f"Larmor angular frequency = {larmor:.5e} rad/s")
print(f"Larmor / light frequency = {larmor_au / w:.4e}")
print(f"n_minus - n_plus = {split:.5e}")
print(f"rotation = {angle:.5e} rad = {np.degrees(angle):.5f} degree")
print(f"V from S(-4) alone = {v_lead:.5e} rad/(T m)")
print(f"S(-6) relative correction = {2 * s6 / s4 * w**2:.5f}")
print(f"S(-8) relative correction = {3 * s8 / s4 * w**4:.5f}")
print(f"V full dispersion = {v_full:.5e} rad/(T m)")
print(f"V full dispersion = {v_full * to_arcmin:.4e} arcmin/(G cm)")
print(f"V from propagated wave, B to 0 = {v_propagated:.5e} rad/(T m)")
print("WAVELENGTH TABLE: nm, V full, V from S(-4) [rad/(T m)], ratio")
for lam, full, leading in table:
    print(f"{lam * 1e9:7.1f} {full:.5e} {leading:.5e} {full / leading:.5f}")
print("FINITE-FIELD DEVIATION FROM BECQUEREL (only two digits are reliable)")
for b, dev in ((b_large, dev_large), (b_small, dev_small)):
    print(f"B = {b * field_unit:.1f} T: relative deviation = {dev:.4e}")
print("HELIUM ATOM, SMALL-BASIS CI (atomic units)")
print(f"B = {b_he}, w = {w_he}, ground energy = {he_free[2]:.5f} hartree")
for name, circ, shifted in zip(("plus", "minus"), he_circular, he_shifted):
    print(f"alpha_{name} in field = {circ:.7f}, shifted free = {shifted:.7f}")
print("tests ok")
```

Running it gives:

```
HYDROGEN SUMS (atomic units)
q1(r) = r**2/2 + r
q2(r) = r**3/6 + 11*r**2/12 + 11*r/6
S(-2) = 9/2 = 4.500000
S(-4) = 319/12 = 26.583333
S(-6) = 297541/1728 = 172.188079
S(-8) = 289165453/248832 = 1162.091102
1s-2p oscillator strength = 0.41620
2p share of S(-4) = 79.17 %
EXAMPLE: ATOMIC HYDROGEN GAS, SPIN LEFT OUT
number density = 1.000e+25 m^-3
wavelength = 600.0 nm
photon energy w = 0.075939 hartree
N a0^3 = 1.481847e-06
e/(mc) = 586.6792 rad/(T m)
polarizability at w = 4.65926 a.u.
n - 1 = 4.33810e-05
field = 1.0 T, path = 1.0 m
Larmor angular frequency = 8.79410e+10 rad/s
Larmor / light frequency = 2.8012e-05
n_minus - n_plus = 1.72612e-10
rotation = 9.03792e-04 rad = 0.05178 degree
V from S(-4) alone = 8.37379e-04 rad/(T m)
S(-6) relative correction = 0.07471
S(-8) relative correction = 0.00436
V full dispersion = 9.03792e-04 rad/(T m)
V full dispersion = 3.1070e-06 arcmin/(G cm)
V from propagated wave, B to 0 = 9.03753e-04 rad/(T m)
WAVELENGTH TABLE: nm, V full, V from S(-4) [rad/(T m)], ratio
  400.0 2.24799e-03 1.88410e-03 1.19313
  600.0 9.03792e-04 8.37379e-04 1.07931
 1200.0 2.13312e-04 2.09345e-04 1.01895
 2400.0 5.25815e-05 5.23362e-05 1.00469
FINITE-FIELD DEVIATION FROM BECQUEREL (only two digits are reliable)
B = 940.2 T: relative deviation = -1.5688e-04
B = 470.1 T: relative deviation = -3.9329e-05
HELIUM ATOM, SMALL-BASIS CI (atomic units)
B = 0.02, w = 0.1, ground energy = -2.89375 hartree
alpha_plus in field = 1.3738763, shifted free = 1.3738763
alpha_minus in field = 1.3796214, shifted free = 1.3796214
tests ok
```
